\section*{A nickel-phosphorus front creeping over an insulator: exponents, width and saturation time}

\subsection*{Problem}

An electroless nickel-phosphorus film spreads sideways over a flat insulating sheet. Seen from above, its edge is a line $y=h(x,t)$ that moves towards larger $y$. I treat a model front with made-up readings. The edge starts straight at $t=0$, and each piece of it advances along its own normal. The data are:
\begin{itemize}
\item normal speed of a straight, noise-free edge: $v=$ 3 nm/s;
\item length of the edge along $x$, with periodic ends: $L=$ 20 µm;
\item root-mean-square width at $t_1=$ 600 s: $W_1=$ 15 nm;
\item root-mean-square height difference between points $\ell_1=$ 1 µm apart, read on an old edge whose width has stopped growing: $g_1=$ 50 nm.
\end{itemize}
The readings count as averages over many equal fronts. The width is defined by $W^2=\langle\overline{(h-\bar h)^2}\rangle$, where the bar is the mean over $x$ and the brackets are the mean over the noise.

I want:
\begin{enumerate}
\item[(a)] the roughness exponent $\alpha$, the dynamic exponent $z$ and the growth exponent $\beta$;
\item[(b)] the lead that an edge of mean slope $m=$ 0.2 gains over an untilted one, measured along $y$, by $t_2=$ 4800 s;
\item[(c)] the final width of the edge;
\item[(d)] the width at $t_2$, and the width at the same time in a second bath with $v'=$ 6 nm/s and the same old-edge roughness;
\item[(e)] the time at which the growth law meets the final width, and its value for an edge half as long.
\end{enumerate}

\subsection*{Solution}

\paragraph{Equation of motion.}
I assume that the normal speed is set locally: a constant $v$, a smoothing term proportional to the curvature, and noise. If the edge moves by $v\,dt$ along its normal, its height at fixed $x$ rises by $v\,dt\sqrt{1+(\partial_x h)^2}$. For small slopes,
\begin{equation}
v\sqrt{1+(\partial_x h)^2}=v+\frac v2(\partial_x h)^2+\dots
\end{equation}
I measure $h$ from a line moving at speed $v$, which removes the constant. To leading order in the slope, the curvature term is $\nu\,\partial_x^2h$ with $\nu>0$, and the noise enters additively. The result is the Kardar--Parisi--Zhang (KPZ) equation,
\begin{equation}
\partial_t h=\nu\,\partial_x^2h+\frac{\lambda}{2}(\partial_x h)^2+\eta,\qquad \lambda=v,
\label{kpz}
\end{equation}
where the noise is Gaussian with zero mean and
\begin{equation}
\langle\eta(x,t)\eta(x',t')\rangle=2D\,\delta(x-x')\,\delta(t-t').
\end{equation}
The units are nm$^2$/s for $\nu$, nm/s for $\lambda$ and nm$^3$/s for $D$.

\paragraph{Tilt and the sum of two exponents.}
Let $h$ solve \eqref{kpz}. I form the tilted edge
\begin{equation}
h'(x,t)=h(x+\lambda mt,\,t)+mx+\frac{\lambda}{2}m^2t .
\label{tilt}
\end{equation}
Its time derivative is $\partial_th+\lambda m\,\partial_xh+\lambda m^2/2$, with $h$ taken at the shifted point. Its slope is $\partial_xh+m$, so the quadratic term becomes
\begin{equation}
\frac\lambda2(\partial_xh+m)^2=\frac\lambda2(\partial_xh)^2+\lambda m\,\partial_xh+\frac\lambda2m^2 .
\end{equation}
The extra terms on the two sides agree. Hence $h'$ solves \eqref{kpz} with the noise $\eta(x+\lambda mt,t)$. Because the noise is uncorrelated in time, this shift leaves its statistics unchanged. A tilted edge therefore advances faster on average by
\begin{equation}
\Delta v(m)=\frac{\lambda}{2}m^2 .
\label{excess}
\end{equation}

Next I use the scaling premise: at large scales, tilted edges included, the rescaled edge
\begin{equation}
h_b(x,t)=b^{-\alpha}h(bx,b^zt)
\end{equation}
has the same statistical law as $h$. Rescaling turns a slope $m$ into $m_b=b^{1-\alpha}m$ and an excess speed $\Delta v$ into $b^{z-\alpha}\Delta v$. With \eqref{excess},
\begin{equation}
\Delta v_b=b^{z-\alpha}\,\frac\lambda2\,m^2=b^{\alpha+z-2}\,\frac{\lambda}{2}\,m_b^2 .
\end{equation}
The same law must hold for every $b$, with the same nonzero $\lambda$. This requires
\begin{equation}
\alpha+z=2 .
\label{sum}
\end{equation}

\paragraph{Stationary state in one lateral dimension.}
I need one more relation, and I get it on a ring of cells of size $a$. Let $u_i=h_{i+1}-h_i$ and write
\begin{equation}
\dot h_i=\nu\frac{u_i-u_{i-1}}{a^2}+\frac\lambda2N_i+\eta_i,\qquad
N_i=\frac{u_i^2+u_iu_{i-1}+u_{i-1}^2}{3a^2},
\end{equation}
with $\langle\eta_i(t)\eta_j(t')\rangle=(2D/a)\,\delta_{ij}\,\delta(t-t')$. For a smooth profile, $N_i$ tends to $(\partial_xh)^2$ as $a\to0$. The probability density $P$ of the heights obeys the Fokker--Planck equation
\begin{equation}
\partial_tP=-\sum_i\frac{\partial}{\partial h_i}\left[\left(\nu\frac{u_i-u_{i-1}}{a^2}+\frac\lambda2N_i\right)P\right]+\frac Da\sum_i\frac{\partial^2P}{\partial h_i^2}.
\end{equation}
I try the Gaussian
\begin{equation}
P_s\propto\exp\left(-\frac{1}{2Aa}\sum_iu_i^2\right),\qquad A=\frac D\nu .
\label{gauss}
\end{equation}
Its derivative is $\partial P_s/\partial h_i=(u_i-u_{i-1})P_s/(Aa)$. The noise term thus cancels the smoothing term cell by cell. What remains is the slope term, which contributes two sums:
\begin{equation}
\sum_i\frac{\partial N_i}{\partial h_i}=\frac{1}{3a^2}\sum_i(u_{i-1}-u_i)=0,
\end{equation}
\begin{equation}
\sum_iN_i(u_i-u_{i-1})=\frac{1}{3a^2}\sum_i(u_i^3-u_{i-1}^3)=0 .
\end{equation}
Both telescope around the ring. So \eqref{gauss} is stationary for any $\lambda$.

In this state the steps $u_i$ are Gaussian with variance $Aa$, independent apart from the closure condition $\sum_iu_i=0$. Without closure, the height difference over a distance $\ell$ has variance $A\ell$. Conditioning on closure subtracts $(A\ell)^2/(AL)$:
\begin{equation}
G(\ell)=\langle[h(x+\ell)-h(x)]^2\rangle=A\ell\left(1-\frac{\ell}{L}\right).
\label{G}
\end{equation}
For $\ell\ll L$ this grows as $\ell^{2\alpha}$ with $2\alpha=1$.

\paragraph{(a) Exponents.}
From \eqref{G} and \eqref{sum}, $\alpha=1/2$ and $z=3/2$. At time $t$ the edge has reached its stationary roughness up to a length $\xi\propto t^{1/z}$, and its width follows $W\propto\xi^\alpha$. Therefore
\begin{equation}
\alpha=\frac12,\qquad z=\frac32,\qquad \beta=\frac\alpha z=\frac13 .
\end{equation}

\paragraph{(b) Lead of the tilted edge.}
Equation \eqref{excess} with $\lambda=v$ gives
\begin{equation}
\Delta y=\frac v2m^2t_2 .
\end{equation}
The excess speed is 0.0600 nm/s, and over 4800 s the lead becomes 288 nm. As a check on the small-slope expansion, I take a noise-free straight edge and keep the full square root: $vt_2(\sqrt{1+m^2}-1)=$ 285 nm.

\paragraph{(c) Final width.}
First I extract $A$ from the old-edge reading. Since $G(\ell_1)=g_1^2$,
\begin{equation}
A=\frac{g_1^2}{\ell_1(1-\ell_1/L)} .
\end{equation}
The units are nm$^2$/nm = nm, and the value is $A=$ 2.63 nm. The mean-square slope across one cell is about $A/a$ for $a\ll L$, so the small-slope premise asks for cells with $a\gg A$. Here $A$ is less than a hundredth of $\ell_1$, which leaves room for such cells below the distance of the reading.

The mean-square width is half the mean-square height difference, averaged over all pairs of points:
\begin{equation}
W_\infty^2=\frac{1}{2L}\int_0^LG(\ell)\,d\ell=\frac{A}{2L}\left(\frac{L^2}{2}-\frac{L^2}{3}\right)=\frac{AL}{12} .
\label{sat}
\end{equation}
Hence $W_\infty=\sqrt{AL/12}=$ 66.2 nm.

\paragraph{(d) Width during growth.}
To compare two baths I need the prefactor of $t^{1/3}$ as well. I measure height, length and time in the units
\begin{equation}
h_*=\frac\nu\lambda,\qquad \ell_*=\frac{\nu^2}{A\lambda^2},\qquad t_*=\frac{\ell_*^2}{\nu}=\frac{\nu^3}{A^2\lambda^4} .
\end{equation}
In these units \eqref{kpz} has smoothing coefficient 1, slope coefficient 1/2 and noise strength 2. No bath parameter is left. I take the growth stage to be independent of both $L$ and the cell size, so $W/h_*$ depends on $t/t_*$ alone. In the power-law regime, with a pure number $c$ common to both baths,
\begin{equation}
W=c\,h_*\left(\frac{t}{t_*}\right)^{1/3}=c\,(A^2vt)^{1/3} .
\label{growth}
\end{equation}
The smoothing coefficient has dropped out at fixed $A$. The bracket has units nm$^2\cdot$(nm/s)$\cdot$s = nm$^3$, so $W$ comes out in nm.

I assume that the reading at $t_1$ lies in this regime. It gives $c=W_1/(A^2vt_1)^{1/3}=$ 0.647. In the first bath $A$ and $v$ stay fixed, so
\begin{equation}
W(t_2)=W_1\left(\frac{t_2}{t_1}\right)^{1/3},
\end{equation}
which is 30 nm. The time has grown by a factor 8 and the width by a factor 2.

For the second bath, equal old-edge roughness on an equal length means equal $A$. Equation \eqref{growth} with $v'$ in place of $v$ gives 37.8 nm at $t_2$. The faster front is rougher at equal time. At equal nominal path $vt$, however, \eqref{growth} gives both fronts the same width: with $A$ fixed, a change of speed changes when a given roughness is reached, and leaves unchanged the path after which it is reached.

\paragraph{(e) Saturation time.}
I define $t_\times$ as the time at which \eqref{growth}, continued upwards, meets \eqref{sat}. Setting $c^3A^2vt_\times=(AL/12)^{3/2}$ gives
\begin{equation}
t_\times=\frac{(L/12)^{3/2}}{c^3A^{1/2}v} .
\label{tx}
\end{equation}
The units are nm$^{3/2}$/(nm$^{1/2}\cdot$nm/s) = s. For the first bath $t_\times$ is 5.16 × 10⁴ s, after a nominal path $vt_\times$ of 155 µm. In the second bath $t_\times$ is 2.58 × 10⁴ s. Both times exceed $t_2$, so the widths in (d) lie on the growing branch.

The power $L^{3/2}$ in \eqref{tx} is the dynamic exponent $z=3/2$ again. For an edge of half the length, with the same $A$ and $v$, the time falls by the factor $2^{3/2}$ to 1.83 × 10⁴ s, while the final width falls by the factor $\sqrt2$ to 46.8 nm.

\paragraph{Results.}
\begin{center}
\begin{tabular}{ll}
exponents & $\alpha=1/2$, $z=3/2$, $\beta=1/3$\\
lead of the tilted edge at $t_2$ & 288 nm\\
final width & 66.2 nm\\
width at $t_2$, first bath & 30 nm\\
width at $t_2$, second bath & 37.8 nm\\
saturation time, full length & 5.16 × 10⁴ s\\
saturation time, half length & 1.83 × 10⁴ s
\end{tabular}
\end{center}
These values belong to the model front. They rest on local growth along the normal, small slopes, noise uncorrelated in space and time, periodic ends, and the scaling premise.